# How the scrubbing interval sets uncorrectable retention failures in magnetic memory: a program that tests the result

```python
"""
Result under test: a memory of W words, n bits each, with one correctable error
per word, scrubbed at interval T for a service time t, has in the rare-error limit
    N = W * n(n-1)/2 * mean_rate**2 * T * t
expected uncorrectable retention failures.
Each bit is a symmetric two-state magnet with escape rate f0*exp(-Delta), where
Delta = barrier/(k*temperature) is frozen, independent between bits and Gaussian.
mean_rate is the average escape rate over that spread. A failed word is counted
at the scrub and restored. Times are in seconds unless a label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import betainc, comb


def gaussian_mean(function, mean, sd, points=2001):
    """Average of function(x) over a normal distribution, by quadrature."""
    x = np.linspace(mean - 14 * sd, mean + 14 * sd, points)
    weight = np.exp(-0.5 * ((x - mean) / sd) ** 2)
    return np.sum(weight * function(x)) / np.sum(weight)


def flip_probability(rate, interval):
    return -0.5 * np.expm1(-2 * rate * interval)


def two_or_more(bits, q):
    """Binomial probability of at least two wrong bits, stable for tiny q."""
    return betainc(2, bits - 1, q)


def error_count_propagator(bits, rate_time):
    """Markov propagator for the number of wrong bits in a word."""
    generator = np.zeros((bits + 1, bits + 1))
    for k in range(bits + 1):
        if k < bits:
            generator[k + 1, k] += bits - k
        if k > 0:
            generator[k - 1, k] += k
        generator[k, k] -= bits
    return expm(generator * rate_time)


def chain_failure(bits, rate_time):
    return error_count_propagator(bits, rate_time)[2:, 0].sum()


# ---- identical bits: master equation against the closed formulas ----
small_n = 8
small_pairs = comb(small_n, 2)
for x in (0.01, 0.3, 1.0):
    assert abs(error_count_propagator(1, x)[1, 0] - flip_probability(1, x)) < 1e-12
    q = flip_probability(1, x)
    assert abs(chain_failure(small_n, x) - two_or_more(small_n, q)) < 1e-11
x = 1e-4
correction = (chain_failure(small_n, x) / (small_pairs * x**2) - 1) / x
assert abs(correction + 2 * (small_n + 1) / 3) < 0.02
# fixed service time: doubling the interval halves the number of scrubs
doubling_ratio = chain_failure(small_n, 2 * x) / (2 * chain_failure(small_n, x))
assert abs(doubling_ratio - 2) < 0.005
uneven_ratio = (chain_failure(small_n, 0.5 * x) + chain_failure(small_n, 1.5 * x)) \
    / (2 * chain_failure(small_n, x))
assert abs(uneven_ratio - (0.5**2 + 1.5**2) / 2) < 0.002

# ---- failed repair writes, followed to the steady state of the chain ----
test_write_failure = 0.1
propagator = error_count_propagator(small_n, 1e-5)
state = np.zeros(small_n + 1)
state[0] = 1.0
for _ in range(40):
    before_scrub = propagator @ state
    state = np.zeros(small_n + 1)
    state[1] = test_write_failure * before_scrub[1]
    state[0] = 1 - state[1]
repair_ratio = before_scrub[2:].sum() / propagator[2:, 0].sum()
assert abs(repair_ratio - (1 + test_write_failure) / (1 - test_write_failure)) < 1e-3

# ---- simulation with frozen random rates, same service time, two intervals ----
rng = np.random.default_rng(12345)
sim_words, sim_service, sim_sd, sim_mean_rate = 40000, 40, 0.7, 0.004
log_median = np.log(sim_mean_rate) - sim_sd**2 / 2
sim_rates = np.exp(rng.normal(log_median, sim_sd, (sim_words, small_n)))
simulation = []
for interval in (1, 4):
    events = np.zeros(sim_words)
    for _ in range(sim_service // interval):
        wrong = rng.poisson(sim_rates * interval) % 2
        events += wrong.sum(axis=1) >= 2
    mean_q = gaussian_mean(lambda y: flip_probability(np.exp(y), interval),
                           log_median, sim_sd)
    expected = sim_words * (sim_service // interval) * two_or_more(small_n, mean_q)
    standard_error = np.sqrt(sim_words * events.var())
    assert abs(events.sum() - expected) < 4 * standard_error
    median_guess = sim_words * small_pairs * np.exp(2 * log_median) \
        * interval * sim_service
    assert abs(events.sum() - median_guess) > 4 * standard_error
    simulation.append((interval, events.sum(), expected, standard_error, median_guess))

# ---- worked example: rough values for a perpendicular CoFeB/MgO memory ----
barrier_ev, relative_spread, attempt_rate = 1.70, 0.05, 1e9
temperature = constants.convert_temperature(85.0, "Celsius", "Kelvin")
words, n = 2**24, 72
pairs = comb(n, 2)
day, hour = constants.day, constants.hour
service = 3650 * day
delta = barrier_ev * constants.e / (constants.k * temperature)
sigma = relative_spread * delta


def escape(d):
    return attempt_rate * np.exp(-d)


mean_rate = attempt_rate * np.exp(-delta + sigma**2 / 2)
assert abs(gaussian_mean(escape, delta, sigma) / mean_rate - 1) < 1e-9
mean_square = gaussian_mean(lambda d: escape(d)**2, delta, sigma)
assert abs(mean_square / (mean_rate**2 * np.exp(sigma**2)) - 1) < 1e-8
active_delta = gaussian_mean(lambda d: d * escape(d), delta, sigma) / mean_rate
assert abs(active_delta - (delta - sigma**2)) < 1e-6


def mean_flip(interval):
    return gaussian_mean(lambda d: flip_probability(escape(d), interval), delta, sigma)


def full_count(interval):
    return words * service / interval * two_or_more(n, mean_flip(interval))


def rare_count(interval):
    return words * pairs * mean_rate**2 * interval * service


table = []
for interval in (hour, day, 10 * day, 365 * day, service):
    full, rare = full_count(interval), rare_count(interval)
    saturation = mean_rate * interval * np.exp(sigma**2)
    lower = rare * (1 - saturation)**2 * (1 - 2 * (n - 2) / 3 * mean_rate * interval)
    assert lower * (1 - 1e-9) <= full <= rare * (1 + 1e-9)
    table.append((interval / day, rare, full, saturation))

target = 1e-3
longest_interval = target / (words * pairs * mean_rate**2 * service)
assert abs(full_count(longest_interval) / target - 1) < 1e-4
corrections_per_scrub = words * n * mean_flip(day)
failures_per_scrub = (n - 1) * corrections_per_scrub**2 / (2 * n * words)
assert abs(failures_per_scrub / (words * two_or_more(n, mean_flip(day))) - 1) < 1e-5


# ---- repeated failures of the same word ----
def pair_sum_second_moment(bits, m1, m2):
    return (comb(bits, 2) * m2**2 + bits * (bits - 1) * (bits - 2) * m2 * m1**2
            + comb(bits, 2) * comb(bits - 2, 2) * m1**4)


enumerated = 0.0
for values in itertools.product((0.1, 0.4), repeat=5):
    probability = np.prod([0.7 if v == 0.1 else 0.3 for v in values])
    pair_sum = sum(a * b for a, b in itertools.combinations(values, 2))
    enumerated += probability * pair_sum**2
first, second = 0.7 * 0.1 + 0.3 * 0.4, 0.7 * 0.1**2 + 0.3 * 0.4**2
assert abs(enumerated - pair_sum_second_moment(5, first, second)) < 1e-12
day_q = mean_flip(day)
day_q2 = gaussian_mean(lambda d: flip_probability(escape(d), day)**2, delta, sigma)
repeat_share = 0.5 * service / day * pair_sum_second_moment(n, day_q, day_q2) \
    / two_or_more(n, day_q)
assert repeat_share < 1e-3

# ---- read disturb: random data, so half the bits are pushed by the read current ----
# Crude estimate: the steady escape rate is applied to the whole pulse, although the
# pulse lasts only a few relaxation times and the steady escape flux has not built up.
# The disturb and the best interval are therefore uncertain by orders of magnitude.
read_time, read_fraction = 10e-9, 0.2
disturb = 0.5 * read_time * gaussian_mean(
    lambda d: escape(d * (1 - read_fraction)**2), delta, sigma)
best_interval = disturb / mean_rate


def disturbed_count(interval):
    q = mean_flip(interval)
    return words * service / interval * two_or_more(n, q + disturb - 2 * q * disturb)


search = minimize_scalar(lambda y: disturbed_count(np.exp(y)), method="bounded",
                         bounds=(np.log(best_interval / 50), np.log(best_interval * 70)),
                         options={"xatol": 1e-9})
assert abs(np.exp(search.x) / best_interval - 1) < 1e-4
least_count = 4 * words * pairs * mean_rate * disturb * service
assert abs(search.fun / least_count - 1) < 1e-6
disturb_change = disturbed_count(day) / full_count(day) - 1

# ---- other neglected effects, as factors on the failure count ----
field = 0.02
field_rate = 0.5 * sum(gaussian_mean(lambda d: escape(d * (1 + s * field)**2),
                                     delta, sigma) for s in (-1, 1))
field_factor = (field_rate / mean_rate)**2
hot = temperature / (temperature + 10)
hot_factor = (gaussian_mean(escape, delta * hot, sigma * hot) / mean_rate)**2
common_sd = 0.01 * delta
local_sd = np.sqrt(sigma**2 - common_sd**2)
common_factor = gaussian_mean(
    lambda c: np.array([gaussian_mean(escape, v, local_sd, 801)**2 for v in c]),
    delta, common_sd, 801) / mean_rate**2
assert abs(common_factor / np.exp(common_sd**2) - 1) < 1e-7
write_failure = 1e-6
write_change = (1 + write_failure) / (1 - write_failure) - 1

print(f"Chain, n={small_n}: first correction coefficient {correction:.3f}")
print(f"Chain: count ratio when interval doubles {doubling_ratio:.4f}")
print(f"Chain: intervals T/2, 3T/2 against T, T: ratio {uneven_ratio:.4f}")
print(f"Chain: count ratio at repair failure {test_write_failure}: {repair_ratio:.4f}")
print(f"Simulation: {sim_words} words of {small_n} bits, service {sim_service} units")
print(f"Simulation: mean rate {sim_mean_rate} per unit, log-rate sd {sim_sd}")
for interval, count, expected, error, guess in simulation:
    print(f"  interval {interval}: counted {count:.0f}, expected {expected:.1f}, "
          f"standard error {error:.1f}, median-rate guess {guess:.1f}")
print(f"Barrier {barrier_ev:.2f} eV, spread {100 * relative_spread:.0f} %, "
      f"temperature {temperature:.2f} K")
print(f"Attempt rate {attempt_rate:.1e} 1/s, service {service / day:.0f} days "
      f"= {service:.4e} s")
print(f"Words {words}, bits per word {n}, pairs per word {pairs:.0f}")
print(f"Mean Delta {delta:.3f}, sd of Delta {sigma:.3f}")
print(f"Delta where flips mainly arise {active_delta:.3f}")
print(f"Rate at mean barrier {escape(delta):.4e} 1/s")
print(f"Mean rate {mean_rate:.4e} 1/s, ratio {mean_rate / escape(delta):.2f}")
print(f"Count factor due to spread {np.exp(sigma**2):.1f}")
print(f"Mean flip probability per bit in one day {day_q:.4e}")
print("Interval (days), rare-limit N, full N, weak-cell saturation parameter:")
for days, rare, full, saturation in table:
    print(f"  {days:10.4f}  {rare:.4e}  {full:.4e}  {saturation:.2e}")
print(f"Wrong bits after full service, no scrubbing {words * n * mean_flip(service):.1f}")
print(f"Target count {target:.0e}: longest interval {longest_interval / hour:.3f} h")
print(f"Daily scrub: corrected bits per scrub {corrections_per_scrub:.3f}")
print(f"Daily scrub: failed words per scrub {failures_per_scrub:.3e}")
print(f"Daily scrub: words read per second {words / day:.1f}")
print(f"Daily scrub: bound on share of repeated failures {repeat_share:.2e}")
print(f"Read: {read_time * 1e9:.0f} ns at {read_fraction:.1f} of critical current")
print(f"Read disturb per bit per scrub, crude steady-rate estimate {disturb:.3e}")
print(f"Best interval with this estimate, uncertain by orders of magnitude: {best_interval:.4f} s")
print(f"Least count with this read disturb estimate {least_count:.3e}")
print(f"Daily scrub: relative change by this read disturb estimate {disturb_change:.2e}")
print(f"Repair failure {write_failure:.0e}: relative change {write_change:.2e}")
print(f"Stray field {100 * field:.0f} % of switching field: factor {field_factor:.2f}")
print(f"Temperature 10 K higher, same barrier in eV: factor {hot_factor:.2f}")
print(f"Chip-common barrier sd 1 %, same total spread: factor {common_factor:.3f}")
print("OK")
```

It prints:

```
Chain, n=8: first correction coefficient -5.998
Chain: count ratio when interval doubles 1.9988
Chain: intervals T/2, 3T/2 against T, T: ratio 1.2497
Chain: count ratio at repair failure 0.1: 1.2222
Simulation: 40000 words of 8 bits, service 40 units
Simulation: mean rate 0.004 per unit, log-rate sd 0.7
  interval 1: counted 672, expected 696.4, standard error 26.1, median-rate guess 439.1
  interval 4: counted 2530, expected 2558.4, standard error 50.8, median-rate guess 1756.5
Barrier 1.70 eV, spread 5 %, temperature 358.15 K
Attempt rate 1.0e+09 1/s, service 3650 days = 3.1536e+08 s
Words 16777216, bits per word 72, pairs per word 2556
Mean Delta 55.082, sd of Delta 2.754
Delta where flips mainly arise 47.497
Rate at mean barrier 1.1971e-15 1/s
Mean rate 5.3113e-14 1/s, ratio 44.37
Count factor due to spread 1968.7
Mean flip probability per bit in one day 4.5889e-09
Interval (days), rare-limit N, full N, weak-cell saturation parameter:
      0.0417  1.3734e-04  1.3734e-04  3.76e-07
      1.0000  3.2961e-03  3.2961e-03  9.03e-06
     10.0000  3.2961e-02  3.2956e-02  9.03e-05
    365.0000  1.2031e+00  1.1971e+00  3.30e-03
   3650.0000  1.2031e+01  1.1643e+01  3.30e-02
Wrong bits after full service, no scrubbing 19911.8
Target count 1e-03: longest interval 7.281 h
Daily scrub: corrected bits per scrub 5.543
Daily scrub: failed words per scrub 9.030e-07
Daily scrub: words read per second 194.2
Daily scrub: bound on share of repeated failures 1.54e-07
Read: 10 ns at 0.2 of critical current
Read disturb per bit per scrub, crude steady-rate estimate 1.158e-14
Best interval with this estimate, uncertain by orders of magnitude: 0.2180 s
Least count with this read disturb estimate 3.326e-08
Daily scrub: relative change by this read disturb estimate 5.05e-06
Repair failure 1e-06: relative change 2.00e-06
Stray field 2 % of switching field: factor 11.38
Temperature 10 K higher, same barrier in eV: factor 13.28
Chip-common barrier sd 1 %, same total spread: factor 1.354
OK
```
